# Photoselection anisotropy and the magic-angle polarizer: a numerical check

```python
# Result under test: weak z-polarized excitation of an isotropic ensemble gives
#   r0 = (2/5) P2(cos beta),  r = (I_par - I_perp) / (I_par + 2 I_perp),
# and a polarizer at arccos(1/sqrt(3)) from z gives a signal free of rotation.
# a, e: unit absorption and emission dipoles, at angle beta in the molecule.
# Excitation travels along x, detection is along y; theta is the polarizer
# angle from z. D: rotational diffusion constant, phi = 1/(6D): correlation
# time of the anisotropy, tau: lifetime of the excited population.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation


def P2(x):
    return 0.5 * (3 * x**2 - 1)


def polarizer(theta):
    return np.array([np.sin(theta), 0.0, np.cos(theta)])


def dipoles(beta):
    a = np.array([1.0, 2.0, 2.0]) / 3
    b = np.array([2.0, 1.0, -2.0]) / 3
    return a, np.cos(beta) * a + np.sin(beta) * b


# Quadrature over all molecular orientations (three Euler angles)
nodes, node_weights = np.polynomial.legendre.leggauss(20)
circle = 2 * np.pi * np.arange(24) / 24
A, C, G = np.meshgrid(circle, nodes, circle, indexing="ij")
W = np.broadcast_to(node_weights[None, :, None], A.shape).ravel()
W = W / W.sum()
angles = np.column_stack([A.ravel(), np.arccos(C).ravel(), G.ravel()])
R = Rotation.from_euler("ZYZ", angles).as_matrix()


def signal(a, e, theta, strength=None):
    """Mean of (e.p)^2 over excited molecules; strength adds saturation."""
    az2 = (R @ a)[:, 2]**2
    excited = az2 if strength is None else 1 - np.exp(-strength * az2)
    seen = ((R @ e) @ polarizer(theta))**2
    return np.sum(W * excited * seen) / np.sum(W * excited)


def anisotropy(a, e, strength=None):
    par = signal(a, e, 0.0, strength)
    perp = signal(a, e, np.pi / 2, strength)
    return (par - perp) / (par + 2 * perp)


deg = np.pi / 180
magic = np.arccos(1 / np.sqrt(3))

# Normalization of the emission pattern: both polarizations, all directions
e_test = np.array([2.0, 3.0, 6.0]) / 7
total = 0.0
for c, w in zip(nodes, node_weights):
    s = np.sqrt(1 - c**2)
    for f in circle:
        p1 = np.array([c * np.cos(f), c * np.sin(f), -s])
        p2 = np.array([-np.sin(f), np.cos(f), 0.0])
        total += w * (circle[1]) * ((e_test @ p1)**2 + (e_test @ p2)**2)
prefactor = 1 / total
assert abs(prefactor - 3 / (8 * np.pi)) < 1e-12
print(f"emission pattern prefactor = {prefactor:.6f} per sr")

# Initial anisotropy for several dipole angles
for beta in [0.0, 20 * deg, 45 * deg, magic, 90 * deg]:
    a, e = dipoles(beta)
    r_num = anisotropy(a, e)
    assert abs(r_num - 0.4 * P2(np.cos(beta))) < 1e-12
    for theta in [0.3, 0.8, 1.3]:
        law = (1 + 2 * r_num * P2(np.cos(theta))) / 3
        assert abs(signal(a, e, theta) - law) < 1e-12
    print(f"beta = {beta/deg:7.4f} deg: r0 = {r_num + 0.0:8.5f}"
          f", I_par = {signal(a, e, 0):.5f}"
          f", I_perp = {signal(a, e, np.pi/2):.5f} (mean (e.p)^2)")

# Polarizer angle at which the signal does not depend on beta
a0, e0 = dipoles(0.0)
a9, e9 = dipoles(np.pi / 2)
root = brentq(lambda t: signal(a0, e0, t) - signal(a9, e9, t), 0.2, 1.4)
assert abs(root - magic) < 1e-9
print(f"magic angle found as a root = {root/deg:.4f} deg")

# Worked example: round model parameters
beta, tau, D = 20 * deg, 4.0, 0.1
a, e = dipoles(beta)
r0 = anisotropy(a, e)
phi = 1 / (6 * D)
print(f"example: beta = {beta/deg:.0f} deg, tau = {tau:.1f} ns"
      f", D = {D:.1f} per ns, phi = {phi:.4f} ns")
per_sr = prefactor * signal(a, e, magic)
assert abs(per_sr - 1 / (8 * np.pi)) < 1e-12
print(f"magic-angle share of emitted photons = {per_sr:.6f} per sr")

# Free rotation about a fixed body axis: not diffusion, not exponential
axis = np.array([2.0, -1.0, 2.0]) / 3
parallel_values = []
for turn in [0, 60, 120, 180]:
    e_turned = Rotation.from_rotvec(axis * turn * deg).apply(e)
    par, mag = signal(a, e_turned, 0), signal(a, e_turned, magic)
    assert abs(mag - 1 / 3) < 1e-12
    assert abs(anisotropy(a, e_turned) - 0.4 * P2(a @ e_turned)) < 1e-12
    parallel_values.append(par)
    print(f"free turn {turn:3d} deg: mean (e.p)^2 parallel = {par:.5f}"
          f", magic = {mag:.5f}")
assert np.ptp(parallel_values) > 0.05

# Saturated excitation lowers r0 here, but the magic-angle signal per excited
# molecule stays at 1/3 (the number of excited molecules does change)
strength = 2.0
r_sat = anisotropy(a, e, strength)
assert 0 < r_sat < r0 - 0.01
assert abs(signal(a, e, magic, strength) - 1 / 3) < 1e-12
print(f"saturation exponent {strength:.1f} (dimensionless): r0 = {r_sat:.5f}"
      f", magic signal = {signal(a, e, magic, strength):.5f}")

# Random small rotations of many molecules; statistical error near 0.0015
rng = np.random.default_rng(12)
N, dt = 200000, 0.1
em = rng.normal(size=(N, 3))
em /= np.linalg.norm(em, axis=1)[:, None]
side = np.cross(em, rng.normal(size=(N, 3)))
side /= np.linalg.norm(side, axis=1)[:, None]
absorber = np.cos(beta) * em + np.sin(beta) * side
weight = absorber[:, 2]**2
weight /= weight.sum()
for step in range(41):
    if step in (0, 10, 20, 40):
        t = step * dt
        r_sim = np.sum(weight * P2(em[:, 2]))
        m_sim = np.sum(weight * (em @ polarizer(magic))**2)
        r_law = r0 * np.exp(-t / phi)
        assert abs(r_sim - r_law) < 0.007
        assert abs(m_sim - 1 / 3) < 0.007
        print(f"t = {t:.0f} ns: r simulated = {r_sim:.3f}"
              f", r formula = {r_law:.4f}, magic simulated = {m_sim:.3f}")
    kick = rng.normal(scale=np.sqrt(2 * D * dt), size=(N, 3))
    size = np.linalg.norm(kick, axis=1)[:, None]
    unit = kick / size
    along = np.sum(unit * em, axis=1)[:, None]
    em = (em * np.cos(size) + np.cross(unit, em) * np.sin(size)
          + unit * along * (1 - np.cos(size)))


# Time-resolved signals, relative to the magic-angle signal at t = 0
def decay(t, c):
    return np.exp(-t / tau) * (1 + c * np.exp(-t / phi))


c_par, c_perp = 2 * r0 * P2(1.0), 2 * r0 * P2(0.0)
c_magic = 2 * r0 * P2(np.cos(magic))
for t in [0.0, 1.0, 2.0, 4.0, 8.0]:
    print(f"t = {t:.0f} ns: relative signal at 0 deg = {decay(t, c_par):.4f}"
          f", magic = {decay(t, c_magic):.4f}"
          f", 90 deg = {decay(t, c_perp):.4f}")

# Mean arrival times of the photons
tau_short = 1 / (1 / tau + 1 / phi)
print(f"tau' = {tau_short:.4f} ns")
cases = [("0 deg", c_par), ("magic angle", c_magic),
         ("90 deg", c_perp), ("no polarizer", r0 / 2)]
means = {}
for name, c in cases:
    if name == "no polarizer":
        def shape(t):
            return decay(t, c_par) + decay(t, c_perp)
    else:
        def shape(t, c=c):
            return decay(t, c)
    area = quad(shape, 0, 40 * tau, limit=200)[0]
    first = quad(lambda t: t * shape(t), 0, 40 * tau, limit=200)[0]
    means[name] = first / area
    law = (tau**2 + c * tau_short**2) / (tau + c * tau_short)
    assert abs(means[name] - law) < 1e-6
    print(f"mean arrival time, {name}: {means[name]:.4f} ns"
          f" (c = {c + 0.0:.4f})")
assert abs(means["magic angle"] - tau) < 1e-6
assert means["0 deg"] < means["no polarizer"] < tau < means["90 deg"]

# Time-integrated anisotropy
par = quad(lambda t: decay(t, c_par), 0, 40 * tau, limit=200)[0]
perp = quad(lambda t: decay(t, c_perp), 0, 40 * tau, limit=200)[0]
r_steady = (par - perp) / (par + 2 * perp)
assert abs(r_steady - r0 / (1 + tau / phi)) < 1e-7
print(f"time-integrated anisotropy = {r_steady:.5f}")

# Effect of setting the rounded angle
c_round = 3 * signal(a, e, 54.7 * deg) - 1
assert abs(c_round - 2 * r0 * P2(np.cos(54.7 * deg))) < 1e-12
assert 0 < c_round < 1e-3
print(f"residual c at 54.7 deg = {c_round:.2e} (dimensionless)")
print("no test failed")
```

It prints:

```
emission pattern prefactor = 0.119366 per sr
beta =  0.0000 deg: r0 =  0.40000, I_par = 0.60000, I_perp = 0.20000 (mean (e.p)^2)
beta = 20.0000 deg: r0 =  0.32981, I_par = 0.55321, I_perp = 0.22340 (mean (e.p)^2)
beta = 45.0000 deg: r0 =  0.10000, I_par = 0.40000, I_perp = 0.30000 (mean (e.p)^2)
beta = 54.7356 deg: r0 =  0.00000, I_par = 0.33333, I_perp = 0.33333 (mean (e.p)^2)
beta = 90.0000 deg: r0 = -0.20000, I_par = 0.20000, I_perp = 0.40000 (mean (e.p)^2)
magic angle found as a root = 54.7356 deg
example: beta = 20 deg, tau = 4.0 ns, D = 0.1 per ns, phi = 1.6667 ns
magic-angle share of emitted photons = 0.039789 per sr
free turn   0 deg: mean (e.p)^2 parallel = 0.55321, magic = 0.33333
free turn  60 deg: mean (e.p)^2 parallel = 0.46732, magic = 0.33333
free turn 120 deg: mean (e.p)^2 parallel = 0.20087, magic = 0.33333
free turn 180 deg: mean (e.p)^2 parallel = 0.34508, magic = 0.33333
saturation exponent 2.0 (dimensionless): r0 = 0.25754, magic signal = 0.33333
t = 0 ns: r simulated = 0.329, r formula = 0.3298, magic simulated = 0.334
t = 1 ns: r simulated = 0.183, r formula = 0.1810, magic simulated = 0.334
t = 2 ns: r simulated = 0.101, r formula = 0.0993, magic simulated = 0.333
t = 4 ns: r simulated = 0.032, r formula = 0.0299, magic simulated = 0.334
t = 0 ns: relative signal at 0 deg = 1.6596, magic = 1.0000, 90 deg = 0.6702
t = 1 ns: relative signal at 0 deg = 1.0607, magic = 0.7788, 90 deg = 0.6378
t = 2 ns: relative signal at 0 deg = 0.7270, magic = 0.6065, 90 deg = 0.5463
t = 4 ns: relative signal at 0 deg = 0.3899, magic = 0.3679, 90 deg = 0.3569
t = 8 ns: relative signal at 0 deg = 0.1361, magic = 0.1353, 90 deg = 0.1350
tau' = 1.1765 ns
mean arrival time, 0 deg: 3.5412 ns (c = 0.6596)
mean arrival time, magic angle: 4.0000 ns (c = 0.0000)
mean arrival time, 90 deg: 4.3033 ns (c = -0.3298)
mean arrival time, no polarizer: 3.8694 ns (c = 0.1649)
time-integrated anisotropy = 0.09700
residual c at 54.7 deg = 5.80e-04 (dimensionless)
no test failed
```
